# The self-energy after one Hedin pass from a local potential: verification in Python

```python
"""
Result under test: if the starting self-energy is a local potential vxc[n],
one pass through Hedin's equations gives Sigma = i G Wt with
    Wt = v [1 - chi0 (v + fxc)]^-1 .
v: Coulomb matrix, fxc = d vxc / d n, chi0: independent-particle response
(spin summed), chi: full density response, P: response to the total classical
potential, gamma: two-point vertex, W: test-charge screened interaction.
Model: open chain of 4 sites, 4 electrons, hbar = 1, energies in eV.
"""
import numpy as np
from scipy.integrate import simpson
from scipy.optimize import newton

L, NOCC = 4, 2
HOP, U, A = 1.0, 2.0, 1.0
site_energy = np.array([-1.0, 0.5, 0.0, 0.5])
idx = np.arange(L)
v = U / np.sqrt(1.0 + (idx[:, None] - idx[None, :])**2)
h = np.diag(site_energy - v.sum(axis=1))      # background charge 1 per site
h -= HOP * (np.eye(L, k=1) + np.eye(L, k=-1))
one = np.eye(L)
inv = np.linalg.inv


def vxc(n):
    return -A * np.cbrt(n)


def chi0_imag(w, eps, phi, nocc):
    """Independent-particle response at imaginary frequency i*w."""
    out = np.zeros((len(eps), len(eps)))
    for i in range(nocc):
        for a in range(nocc, len(eps)):
            b, gap = phi[:, i] * phi[:, a], eps[a] - eps[i]
            out -= 4.0 * gap / (w**2 + gap**2) * np.outer(b, b)
    return out


# ---- self-consistent starting point
n = np.ones(L)
for cycle in range(5000):
    eps, phi = np.linalg.eigh(h + np.diag(v @ n + vxc(n)))
    n_new = 2.0 * np.sum(phi[:, :NOCC]**2, axis=1)
    change = np.max(np.abs(n_new - n))
    n = n + 0.2 * (n_new - n)
    if change < 1e-13:
        break
assert change < 1e-12
f = np.diag(-A / 3.0 * n**(-2.0 / 3.0))
K = v + f
mu = 0.5 * (eps[NOCC - 1] + eps[NOCC])

# ---- many-body operators of the same lattice Hamiltonian
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
sign = np.diag([1.0, -1.0])


def annihilator(p):
    op = np.eye(1)
    for q in range(2 * L):
        op = np.kron(op, sign if q < p else lower if q == p else np.eye(2))
    return op


c = [annihilator(p) for p in range(2 * L)]
dens = [c[i].T @ c[i] + c[L + i].T @ c[L + i] for i in range(L)]
H = np.zeros_like(c[0])
for i in range(L):
    H -= 0.5 * v[i, i] * dens[i]
    for j in range(L):
        H += 0.5 * v[i, j] * np.diag(np.diag(dens[i]) * np.diag(dens[j]))
        if h[i, j] != 0.0:
            H += h[i, j] * (c[i].T @ c[j] + c[L + i].T @ c[L + j])
number = np.diag(sum(dens))


def ground_energy(count):
    sel = np.where(np.abs(number - count) < 0.5)[0]
    return np.linalg.eigvalsh(H[np.ix_(sel, sel)])[0]


E3, E4, E5 = [ground_energy(k) for k in (3, 4, 5)]
exact_levels = np.array([E4 - E3, E5 - E4])

# ---- test 1: equation of motion with G2 replaced by a functional derivative
beta, tau, small = 2.0, 0.7, 1e-4
levels, states = np.linalg.eigh(H - mu * np.diag(number))
levels = levels - levels[0]


def boltzmann(t):
    return (states * np.exp(-t * levels)) @ states.T


def thermal_G(t, site=None, strength=0.0):
    """Imaginary-time G, optionally with a potential kick just after t."""
    left, right = boltzmann(beta - t), boltzmann(t)
    if site is not None:
        left = left * np.exp(-strength * np.diag(dens[site]))[None, :]
    norm = np.sum(left * right.T)
    g = np.zeros((L, L))
    for i in range(L):
        x = left @ c[i] @ right
        for j in range(L):
            g[i, j] = -np.sum(x * c[j]) / norm
    return g


rho = boltzmann(beta)
n_thermal = np.array([np.sum(np.diag(rho) * np.diag(d)) for d in dens])
n_thermal /= np.trace(rho)
dG = np.array([(thermal_G(tau, k, small) - thermal_G(tau, k, -small))
               / (2 * small) for k in range(L)])
lhs = -(thermal_G(tau + small) - thermal_G(tau - small)) / (2 * small)
mean_field = h - mu * one + np.diag(v @ n_thermal)
xc_part = -np.einsum('ik,kij->ij', v, dG)
err_eom = np.max(np.abs(lhs - mean_field @ thermal_G(tau) - xc_part))
assert err_eom < 1e-6
assert np.max(np.abs(xc_part)) > 1e-2         # the tested term is not small

# ---- test 2: vertex and interactions from nonlinear time propagation
eta, dt, steps, kick = 1.0, 0.005, 4800, 1e-4
psi = np.repeat(phi[None, :, :NOCC].astype(complex), 2 * L, axis=0)
for k in range(L):
    psi[k, k] *= np.exp(-1j * kick)
    psi[L + k, k] *= np.exp(1j * kick)


def density(p):
    return 2.0 * np.sum(np.abs(p)**2, axis=2)


def velocity(p):
    d = density(p)
    pot = d @ v + vxc(d) - mu
    return -1j * (h @ p + pot[:, :, None] * p)


history = np.zeros((steps + 1, 2 * L, L))
history[0] = density(psi)
for s in range(steps):
    k1 = velocity(psi)
    k2 = velocity(psi + 0.5 * dt * k1)
    k3 = velocity(psi + 0.5 * dt * k2)
    k4 = velocity(psi + dt * k3)
    psi = psi + dt / 6.0 * (k1 + 2 * k2 + 2 * k3 + k4)
    history[s + 1] = density(psi)
damping = np.exp(-eta * dt * np.arange(steps + 1))[:, None, None]


def laplace_response(q):
    """Response matrix [site, kicked site] at frequency i*eta."""
    diff = (q[:, :L] - q[:, L:]) / (2 * kick)
    return simpson(damping * diff, dx=dt, axis=0).T


chi_m = laplace_response(history)
classical_m = one + laplace_response(history @ v)
total_m = one + laplace_response(history @ v + vxc(history))
gamma_m = total_m @ inv(classical_m)
P_m = chi_m @ inv(classical_m)
W_m = classical_m @ v
x0 = chi0_imag(eta, eps, phi, NOCC)
gamma = inv(one - f @ x0)
P = x0 @ gamma
Wt_eta = v @ inv(one - x0 @ K)
err_gamma = np.max(np.abs(gamma_m - gamma))
err_P = np.max(np.abs(P_m - P))
err_W = np.max(np.abs(W_m - v @ inv(one - P @ v)))
err_Wt = max(np.max(np.abs(W_m @ gamma_m.T - Wt_eta)),
             np.max(np.abs(v @ total_m.T - Wt_eta)))
assert max(err_gamma, err_P, err_W, err_Wt) < 1e-6
assert np.max(np.abs(W_m - Wt_eta)) > 1e-3    # the vertex matters
assert np.max(np.abs(Wt_eta - Wt_eta.T)) > 1e-4   # the order matters

# ---- uniform ring: all matrices commute and Wt becomes symmetric
R = 6
sep = np.abs(np.arange(R)[:, None] - np.arange(R)[None, :])
sep = np.minimum(sep, R - sep)
v_ring = U / np.sqrt(1.0 + sep**2)
e_ring, p_ring = np.linalg.eigh(-HOP * (sep == 1).astype(float))
x_ring = chi0_imag(0.0, e_ring, p_ring, 3)
Wt_ring = v_ring @ inv(np.eye(R) - x_ring @ (v_ring - A / 3.0 * np.eye(R)))
assert np.max(np.abs(Wt_ring - Wt_ring.T)) < 1e-10


# ---- self-energy from the excitations of the response function
def excitations(kernel):
    pairs = [(i, a) for i in range(NOCC) for a in range(NOCC, L)]
    gap = np.array([eps[a] - eps[i] for i, a in pairs])
    B = np.array([phi[:, i] * phi[:, a] for i, a in pairs]).T
    B = B * np.sqrt(4.0 * gap)
    square, Z = np.linalg.eigh(np.diag(gap**2) + B.T @ kernel @ B)
    assert square[0] > 0
    omega = np.sqrt(square)
    return omega, (B @ Z) / np.sqrt(2.0 * omega)


sigma_x = -(phi[:, :NOCC] @ phi[:, :NOCC].T) * v


def sigma_c(z, modes, right):
    omega, rho_s = modes
    out = np.zeros((L, L), dtype=complex)
    for m in range(L):
        shift = omega if m < NOCC else -omega
        pair = ((v @ rho_s) / (z - eps[m] + shift)) @ (right @ rho_s).T
        out += np.outer(phi[:, m], phi[:, m]) * pair
    return out


modes_rpa, modes_f = excitations(v), excitations(K)

# ---- test 3: pole form against quadrature of i G Wt on the imaginary axis
z_im = 0.7
nodes, weights = np.polynomial.legendre.leggauss(400)
quad = np.zeros((L, L), dtype=complex)
for x, wt in zip(nodes, weights):
    w = np.tan(0.5 * np.pi * x)
    jac = 0.5 * np.pi * (1.0 + w * w)
    g = (phi / (mu + 1j * (z_im + w) - eps)) @ phi.T
    Wc = v @ inv(one - chi0_imag(w, eps, phi, NOCC) @ K) - v
    quad -= wt * jac / (2 * np.pi) * g * Wc
err_sigma = np.max(np.abs(quad - sigma_c(mu + 1j * z_im, modes_f, K)))
assert err_sigma < 1e-8

# ---- quasiparticle levels in three schemes
schemes = [("GW, RPA W", modes_rpa, v), ("fxc in P only", modes_f, v),
           ("G Wt", modes_f, K)]
rows = []
for label, modes, right in schemes:
    found = []
    for m in (NOCC - 1, NOCC):
        orb = phi[:, m]
        static = eps[m] + orb @ (sigma_x - np.diag(vxc(n))) @ orb

        def corr(e):
            return (orb @ sigma_c(e, modes, right) @ orb).real

        root = newton(lambda e: e - static - corr(e), eps[m], tol=1e-12)
        assert abs(root - static - corr(root)) < 1e-9
        assert eps[NOCC - 1] - modes[0][0] < root < eps[NOCC] + modes[0][0]
        found.append((root, corr(root)))
    rows.append((label, found))


# ---- output
def line(a, d=4):
    return " ".join(f"{x:.{d}f}" for x in a)


print(f"hopping, U, A (eV): {HOP} {U} {A}")
print("site energies (eV):", line(site_energy, 1))
print("v from site 1 (eV):", line(v[0]))
print("site densities (electrons):", line(n))
print("fxc diagonal (eV):", line(np.diag(f)))
print("Kohn-Sham levels (eV):", line(eps))
x_static = chi0_imag(0.0, eps, phi, NOCC)
gamma_s = inv(one - f @ x_static)
P_s = x_static @ gamma_s
W_rpa = v @ inv(one - x_static @ v)
W_f = v @ inv(one - P_s @ v)
Wt = v @ inv(one - x_static @ K)
for i in range(L):
    print(f"static chi0 row {i+1} (1/eV):", line(x_static[i]))
for i in range(L):
    print(f"static vertex row {i+1} (no unit):", line(gamma_s[i]))
for name, mat in (("W RPA", W_rpa), ("W, fxc in P", W_f), ("Wt", Wt)):
    print(f"static {name}, diagonal (eV):", line(np.diag(mat)))
for i in range(L):
    print(f"static Wt row {i+1} (eV):", line(Wt[i]))
print(f"largest static |Wt - Wt^T| (eV): {np.max(np.abs(Wt - Wt.T)):.4f}")
print("lowest excitation, RPA and with fxc (eV):",
      line([modes_rpa[0][0], modes_f[0][0]]))
for name, m in (("HOMO", NOCC - 1), ("LUMO", NOCC)):
    orb = phi[:, m]
    print(f"{name}: <vxc>, <Sigma_x> (eV):",
          line([orb @ (vxc(n) * orb), orb @ sigma_x @ orb]))
for label, found in rows:
    (eh, ch), (el, cl) = found
    print(f"{label}: HOMO, LUMO, gap (eV):", line([eh, el, el - eh]))
    print(f"{label}: <Sigma_c> HOMO, LUMO (eV):", line([ch, cl]))
print("full diagonalization: HOMO, LUMO, gap (eV):",
      line([*exact_levels, exact_levels[1] - exact_levels[0]]))
print(f"error, derivative identity (eV): {err_eom:.1e}")
print(f"kick frequency on imaginary axis (eV): {eta}")
print(f"error, vertex from kicks (no unit): {err_gamma:.1e}")
print(f"error, P from kicks (1/eV): {err_P:.1e}")
print(f"error, W and Wt from kicks (eV): {err_W:.1e} {err_Wt:.1e}")
print(f"error, Sigma poles vs quadrature (eV): {err_sigma:.1e}")
print("verified")
```

It prints:

```
hopping, U, A (eV): 1.0 2.0 1.0
site energies (eV): -1.0 0.5 0.0 0.5
v from site 1 (eV): 2.0000 1.4142 0.8944 0.6325
site densities (electrons): 1.5801 0.5552 1.2204 0.6443
fxc diagonal (eV): -0.2457 -0.4934 -0.2919 -0.4468
Kohn-Sham levels (eV): -2.6261 -1.8699 -0.3543 0.7559
static chi0 row 1 (1/eV): -0.3227 0.2209 -0.0177 0.1194
static chi0 row 2 (1/eV): 0.2209 -0.2787 0.0426 0.0152
static chi0 row 3 (1/eV): -0.0177 0.0426 -0.3670 0.3421
static chi0 row 4 (1/eV): 0.1194 0.0152 0.3421 -0.4767
static vertex row 1 (no unit): 1.0968 -0.0689 0.0142 -0.0420
static vertex row 2 (no unit): -0.1384 1.1686 -0.0278 -0.0024
static vertex row 3 (no unit): 0.0168 -0.0164 1.1454 -0.1458
static vertex row 4 (no unit): -0.0765 -0.0022 -0.2232 1.3019
static W RPA, diagonal (eV): 1.7822 1.8348 1.8475 1.7573
static W, fxc in P, diagonal (eV): 1.7540 1.8058 1.8284 1.7153
static Wt, diagonal (eV): 1.8070 1.8830 1.8815 1.8464
static Wt row 1 (eV): 1.8070 1.3185 0.9861 0.7841
static Wt row 2 (eV): 1.3431 1.8830 1.3437 0.9469
static Wt row 3 (eV): 0.9350 1.3439 1.8815 1.3683
static Wt row 4 (eV): 0.8345 1.0450 1.3780 1.8464
largest static |Wt - Wt^T| (eV): 0.0981
lowest excitation, RPA and with fxc (eV): 1.8442 1.7208
HOMO: <vxc>, <Sigma_x> (eV): -1.0688 -1.6936
LUMO: <vxc>, <Sigma_x> (eV): -0.9140 -0.3299
GW, RPA W: HOMO, LUMO, gap (eV): -2.4639 0.2033 2.6672
GW, RPA W: <Sigma_c> HOMO, LUMO (eV): 0.0308 -0.0265
fxc in P only: HOMO, LUMO, gap (eV): -2.4606 0.1994 2.6600
fxc in P only: <Sigma_c> HOMO, LUMO (eV): 0.0341 -0.0303
G Wt: HOMO, LUMO, gap (eV): -2.4583 0.2086 2.6669
G Wt: <Sigma_c> HOMO, LUMO (eV): 0.0364 -0.0212
full diagonalization: HOMO, LUMO, gap (eV): -2.4785 0.2170 2.6955
error, derivative identity (eV): 2.1e-09
kick frequency on imaginary axis (eV): 1.0
error, vertex from kicks (no unit): 2.0e-10
error, P from kicks (1/eV): 7.4e-10
error, W and Wt from kicks (eV): 3.7e-10 4.1e-10
error, Sigma poles vs quadrature (eV): 1.0e-15
verified
```
